Superexchange in LaMnO₃ from eg and t2g hopping

Question: J_ab and J_c in LaMnO₃ as functions of the orbital angle

I am trying to get the A-type order of LaMnO₃ (ferromagnetic ab planes, stacked antiferromagnetically along c) from superexchange. Mn³⁺ is t2g³eg¹ with S = 2, and the eg electron occupies

|±θ⟩ = cos(θ/2)|3z²−r²⟩ ± sin(θ/2)|x²−y²⟩,

alternating in the plane and repeated along c. With eg hopping alone, my c bond comes out ferromagnetic at θ = 100°, so I get a ferromagnet. I am also unsure how to weight the d⁵ multiplets for S = 2. How do J_ab(θ) and J_c(θ) come out when t2g hopping is included, and for which θ is the order A-type?

Answer

With eg hopping alone the c bond is ferromagnetic over a range of θ fixed by J_H/U, which includes 100° for the parameters used below. The antiferromagnetic t2g term reverses it only if t_π is large enough: at 100° and these parameters this needs t_π/t above about 0.21. The result below holds for a Mott–Hubbard model, at second order in the hopping, with the orbitals frozen. Freezing needs a Jahn–Teller splitting large against the orbital exchange field (tens of meV here, much larger than J), and I also take it small against the charge excitation energies and drop it from the denominators; part 6 shows how sensitive J_ab is to this step. Tilts and oxygen charge-transfer processes are left out. Energies are in eV and meV, and H = J S_i·S_j per bond, so J > 0 is antiferromagnetic.

1. The ion

Take five d orbitals with the Kanamori interaction and a cubic field Δ n_eg. With d_a = n_a↑n_a↓ and p_a = c_a↓c_a↑,

H_int = U Σ_a d_a + Σ_{a<b} [(U − 2J_H) n_a n_b − J_H(n_a n_b/2 + 2 s_a·s_b)] + J_H Σ_{a≠b} p_a†p_b.

Let N = Σ n_a, D = Σ d_a, P = Σ p_a. From n_a² = n_a + 2d_a, s_a² = (3/4)(n_a − 2d_a) and p_a†p_a = d_a,

Σ_{a<b} n_a n_b = N(N−1)/2 − D,
Σ_{a<b} 2 s_a·s_b = S² − (3/4)(N − 2D),
Σ_{a≠b} p_a†p_b = P†P − D.

The coefficient of D in H_int is U − (U − 5J_H/2) − 3J_H/2 − J_H = 0. The terms −J_H N(N−1)/4 + 3J_H N/4 combine to −J_H N(N−4)/4, so

H_int = (U − 2J_H) N(N−1)/2 − J_H[S² + N(N−4)/4] + J_H P†P.

N, S² and P are unchanged by a real rotation of the orbitals, so any real eg basis may be used. For a bond along γ I use ζ ∝ 3γ²−r² and its orthogonal partner ξ. The hopping T connects ζ to ζ with amplitude t, does not move ξ, and connects each of the two t2g orbitals containing γ to itself with amplitude t_π. Define β = (t_π/t)².

P annihilates states with only singly occupied orbitals. This gives

E(d⁴, S=2) = 6(U − 2J_H) − 6J_H = 6U − 18J_H,
E(d³, S=3/2) = 3(U − 2J_H) − J_H(15/4 − 3/4) = 3U − 9J_H,
E(d⁵, S′) = 10(U − 2J_H) − J_H[S′(S′+1) + 5/4] + J_H⟨P†P⟩.

The ground term is ⁵E when Δ > 0 and Δ stays below roughly 5J_H, the cost of pairing into t2g⁴ with S = 1 (4J_H from S², J_H from P†P, before mixing). Removing an electron from S = 2 leaves three electrons, which can only have S = 3/2. A single hop conserves the total n_eg, so the excitation energy is E(d³) + E(d⁵) − 2E(d⁴):

ε₁ = U − 3J_H for S′ = 5/2,
ε₂ = U + 2J_H for S′ = 3/2 with ⟨P†P⟩ = 0.

When the electron lands on an occupied orbital, only three spins are unpaired and S′ = 3/2. P†P then links the pair to the one empty orbital of that site, with matrix [[1,1],[1,1]]. For an eg hop the two states are ζ² and ξ², the eigenvalues 0 and 2 give ε₂ and ε₃ = U + 4J_H, and ζ² has weight 1/2 in each:

G_ζ = (1/ε₂ + 1/ε₃)/2.

For a t2g hop the pair can move into the empty eg orbital at a cost 2Δ. The excitation matrix is [[U+3J_H, J_H],[J_H, U+3J_H+2Δ]], and the (1,1) element of its inverse is

G_t = 1/[U + 3J_H − J_H²/(U + 3J_H + 2Δ)].

It reduces to G_ζ at Δ = 0. Its formal limit for large Δ is 1/(U + 3J_H), although the ion stops being high-spin before that limit is reached.

2. The bond Hamiltonian

T has no matrix elements inside the ⁵E ⊗ ⁵E manifold because it changes the charge, so the leading term is H_eff = −T(H₀ − E₀)⁻¹T projected on that manifold. A hop and its return are Hermitian conjugates, so fermion and hopping signs enter squared. The d³ site has only singly occupied orbitals, whose occupations H_int conserves. It returns to t2g³eg¹ only if the vacated type of orbital is refilled: an eg hole through ζ, an xz hole through xz. Hence there is no eg–t2g cross term, and H_eff is diagonal in the labels ζ, ξ of both sites.

In an S = 2 state of four electrons the spin function is symmetric in the four spins, so each spin operator acts as s = S/4.

Case ζξ (site i in ζ, site j in ξ). Only i → j is possible. The moved spin s couples to S_j = 2, and s·S_j = [S′(S′+1) − 6 − 3/4]/2 equals 1 for S′ = 5/2 and −3/2 for S′ = 3/2. The projector on S′ = 5/2 is (s·S_j + 3/2)/(5/2). With s = S_i/4,

w(5/2) = (S_i·S_j + 6)/10, w(3/2) = 1 − w(5/2) = (4 − S_i·S_j)/10.

Case of an occupied target orbital. Using c_jσ′c†_jσ = δ_σσ′ − c†_jσ c_jσ′,

Σ c†_iσ′ c_jσ′ c†_jσ c_iσ = 1 − Σ c†_iσ′ c_iσ c†_jσ c_jσ′ = 1 − (1/2 + 2 s_i·s_j) = (4 − S_i·S_j)/8,

because the remaining sum is the operator that exchanges the two spins. The weight vanishes for parallel spins, S_i·S_j = 4, as the Pauli principle requires. It counts twice for ζζ (two directions) and four times for t2g (two orbitals, two directions). The configuration ξξ has no eg hop. With orbital projectors P_ζξ and so on,

H_eff = −t²(P_ζξ + P_ξζ)[(S_i·S_j + 6)/(10ε₁) + (4 − S_i·S_j)/(10ε₂)] − t² P_ζζ G_ζ (4 − S_i·S_j)/4 − t_π² G_t (4 − S_i·S_j)/2.

For frozen orbitals the projectors become numbers. If p_i is the probability that site i is in ζ, the coefficient of S_i·S_j is

J/t² = −A[p_i(1−p_j) + p_j(1−p_i)] + B p_i p_j + j,
A = (1/ε₁ − 1/ε₂)/10, B = (1/ε₂ + 1/ε₃)/8, j = βG_t/2.

The only ferromagnetic term is A, which vanishes at J_H = 0. The t2g term J_t = t²j is antiferromagnetic and, in this model, independent of θ.

3. Orbital averages

On the unit sphere ⟨x⁴⟩ = 1/5 and ⟨x²y²⟩ = 1/15, so 3z²−r² and √3(x²−y²) both have mean square 4/5. Calling them |z⟩ and |x⟩, the identity 2x²−y²−z² = −(2z²−x²−y²)/2 + 3(x²−y²)/2 gives ζ_a = −(1/2)|z⟩ + (√3/2)|x⟩ = −|θ=−120°⟩, and likewise ζ_b = −|θ=120°⟩ and ζ_c = |θ=0⟩. Since ⟨θ|θ_γ⟩ = cos[(θ−θ_γ)/2],

p = [1 + cos(θ − θ_γ)]/2.

From here x = cos θ and 0 ≤ θ ≤ 180°. Along c both sites have p = (1+x)/2, so p² = (1+x)²/4 and 2p(1−p) = sin²θ/2. Along a the sites carry +θ and −θ, so p_i = (1+u)/2 and p_j = (1+v)/2 with u = cos(θ+120°), v = cos(θ−120°). Then u + v = 2 cos θ cos 120° = −x, and uv = (cos 2θ + cos 240°)/2 = x² − 3/4. Therefore

p_i p_j = (1 − x + x² − 3/4)/4 = (1 − 2x)²/16,
p_i + p_j − 2p_i p_j = (1 − uv)/2 = (3/4 + sin²θ)/2.

The b bond exchanges u and v and gives the same value. The exchange constants are

J_c/t² = −A sin²θ/2 + B(1+x)²/4 + j,
J_ab/t² = −A(3/4 + sin²θ)/2 + B(1−2x)²/16 + j.

4. The window

For classical spins each bond energy is at least −|J|S². On the cubic lattice a collinear pattern that alternates along the axes with J > 0 and is uniform along the others reaches this bound on every bond. The signs alone thus select F (both negative), A (J_ab < 0 < J_c), C (J_c < 0 < J_ab) or G (both positive).

With sin²θ = 1 − x²,

J_c/t² = (2A+B)x²/4 + Bx/2 + (B/4 − A/2 + j),
J_ab/t² = (2A+B)x²/4 − Bx/4 + (B/16 − 7A/8 + j).

The discriminants are

D_c = B²/4 − (2A+B)(B/4 − A/2 + j) = A² − (2A+B)j,
D_ab = B²/16 − (2A+B)(B/16 − 7A/8 + j) = A(7A+3B)/4 − (2A+B)j.

In D_c the product expands to AB/2 − A² + B²/4 − AB/2, and in D_ab to AB/8 − 7A²/4 + B²/16 − 7AB/8, apart from the j terms. The roots are

x_c = (−B ± 2√D_c)/(2A+B), x_ab = (B/2 ± 2√D_ab)/(2A+B).

Both parabolas open upward, so each J is negative between its roots. A-type order needs cos θ between the two x_ab and not between the two x_c. Both vertices, x = −B/(2A+B) and x = B/[2(2A+B)], lie inside [−1, 1], so the signs of the discriminants give two thresholds:

β₁ = 2A²/[(2A+B)G_t], above which J_c > 0 at every θ,
β₂ = A(7A+3B)/[2(2A+B)G_t], above which J_ab > 0 at every θ and the A phase is gone.

At β = 0, J_c factorises, as expanding confirms:

J_c/t² = (1+x)[(2A+B)x + B − 2A]/4,

which is negative for −1 < x < (2A−B)/(2A+B). This is your ferromagnetic c bond. Setting A = 0 makes both discriminants negative for j > 0, so without the ferromagnetic term the formulas give G-type order at all θ. This is a formal limit: A = 0 requires J_H = 0, where the ion is not high-spin for Δ > 0.

5. Numbers

Take round values of the rough size used for manganites, not fitted: U = 5, J_H = 0.7, Δ = 1.5, t = 0.4 eV, t_π = t/3, β = 0.1111. Then ε₁, ε₂, ε₃ = 2.90, 6.40, 7.80 eV and

A = (1/2.90 − 1/6.40)/10 = 0.018858 eV⁻¹,
B = (1/6.40 + 1/7.80)/8 = 0.035557 eV⁻¹, 2A+B = 0.073272 eV⁻¹,
1/G_t = 7.10 − 0.7²/(7.10 + 2×1.5) = 7.0515 eV, G_t = 0.141814 eV⁻¹,
j = 0.1111 × 0.141814/2 = 0.007879 eV⁻¹.

Multiplying by t² = 0.160 eV² gives t²A = 3.017, t²B = 5.689 and J_t = 1.261 meV. At θ = 100°, cos θ = −0.1736 and sin²θ = 0.9698, so the eg parts are

−3.017(0.75 + 0.9698)/2 + 5.689(1 + 2×0.1736)²/16 = −1.949 meV in plane,
−3.017 × 0.9698/2 + 5.689(1 − 0.1736)²/4 = −0.492 meV along c.

Adding 1.261 meV gives J_ab = −0.69 meV (−8.0 K) and J_c = +0.77 meV (8.9 K). At other angles, in meV:

θ      J_ab    J_c
0°     0.48    6.95
30°   −0.06    5.84
60°   −1.00    3.33
90°   −1.02    1.17
110°  −0.19    0.54
120°   0.42    0.48

J_ab(0°) equals J_c(120°) because both bonds have p_i = p_j = 1/4.

The j-independent parts of the discriminants are A² = 3.556×10⁻⁴ and A(7A+3B)/4 = 1.1252×10⁻³ eV⁻². Subtracting 0.073272 × 0.007879 gives D_c = −2.22×10⁻⁴ and D_ab = 5.479×10⁻⁴ eV⁻². J_c has no zero, and its minimum is 0.48 meV at 119°. The window is closed by J_ab alone:

x_ab = (0.035557/2 ± 2√(5.479×10⁻⁴))/0.073272 = 0.882, −0.396,

so the order is A-type for 28° < θ < 113° and G-type outside. The pure directional order 3x²−r²/3y²−r² at θ = 120° falls outside. The thresholds are β₁ = 2 × 3.556×10⁻⁴/(0.073272 × 0.141814) = 0.068 and β₂ = 2 × 1.1252×10⁻³/(0.073272 × 0.141814) = 0.217, that is 0.26 < t_π/t < 0.47 for a window of this kind. Below β₁ the same root formulas give other sequences in increasing θ. For t_π = t/5 (j = 0.002836 eV⁻¹) they give A up to 99°, F to 126°, C to 145°, then G. For t_π = 0 they give A up to 88°, F to 132°, then C.

6. How far to trust it

Higher orders. Exact diagonalisation of the two-site model with eight electrons at S_z = 3 (seven up and one down in ten orbitals, 120 × 10 = 1200 states) gives eight low levels. Their largest deviation from H_eff grows by a factor 16.0 from t = 0.05 to 0.1 eV, as a t⁴ term does. At t = 0.4 eV it is 1.0 meV, about 2% of the largest level shift, t²/ε₁ = 55 meV. J is much smaller than that shift. The splitting between total spin 4 and 3 is 4J, so two levels off by 1.0 meV in opposite directions would move J by 2 × 1.0/4 = 0.5 meV. That is as large as the minimum of J_c and comparable to both J at 100°, so this check alone does not secure the window edges or the sign of J_c near 119° at t = 0.4 eV. This is a worst case, not the correction itself. Projecting the eight exact eigenstates back onto ⁵E ⊗ ⁵E with symmetric orthonormalisation, and reading J from the spin 4–3 splitting, gives the correction for the pair: at most 0.16 meV, with J_ab = −0.53 and J_c = 0.87 meV at 100°, a minimum J_c of 0.55 meV and a window of about 31° to 111°. Neither estimate covers multi-site processes on the lattice.

Multiplets. The full Slater interaction has matrix elements Σ_k F^k ∫∫ φ_aφ_c P_k(cos γ₁₂) φ_bφ_d, with F⁰ = A_R + 7C_R/5, F² = 49(B_R + C_R/7) and F⁴ = 441C_R/35 in Racah parameters. The angular integrals give U = A_R + 4B_R + 3C_R, an eg–eg exchange K = 4B_R + C_R, and a mean exchange K̄ = 2B_R + C_R of either eg orbital with the three t2g orbitals. I set K = J_H and C_R = 4B_R, so B_R = 0.0875, C_R = 0.350 and A_R = 3.600 eV. The sextet excitation adds only a parallel-spin ζξ repulsion U − 3K, so ε₁ is unchanged.

With each t2g spin equal to S_t/3, the t2g–eg coupling is −2K̄ S_t·S_e. S_t·S_e is 3/2 in ⁶A₁, −1 in ⁴A₁ and 0 for an eg singlet, and the eg singlets ¹E and ¹A₁ lie 2K and 4K above the triplet. Measured from ⁶A₁, this puts ⁴A₁ at 5K̄ = 10B_R + 5C_R, ⁴A₂ at 3K̄ + 4K = 22B_R + 7C_R, and the ⁴E state with eg singlet ¹E at mean energy 3K̄ + 2K = 14B_R + 5C_R. That state mixes with one other t2g³eg² quartet, and diagonalising the d⁵ interaction gives levels 10B_R + 5C_R and 17B_R + 5C_R. The weights follow from 10w + 17(1−w) = 14, so w = 3/7 and

G_E = (3/7)/5.525 + (4/7)/6.1375 = 0.1707 eV⁻¹.

In the ζξ case the eg singlet projector is 1/4 − s_ζ·s_ξ = (4 − S_i·S_j)/16, which leaves 1/10 − 1/16 = 3/80 for ⁴A₁. The state ζ² is half ¹E and half ¹A₁. The formulas of part 3 keep their form with

A = 1/(10×2.900) − 3/(80×5.525) − 0.1707/16 = 0.01703 eV⁻¹,
B = (0.1707 + 1/7.275)/8 = 0.03852 eV⁻¹.

The t2g part needs a numerical second-order sum over all 120 × 252 eigenstates of d³ ⊗ d⁵. It gives J_t between 1.32 and 1.35 meV, weakly dependent on θ and on the bond. A is smaller while B and J_t are larger, and each change raises both J. Root finding on the summed J gives A-type order for about 36° < θ < 106°, with J_c at least 0.68 meV, and J_ab = −0.30, J_c = 1.06 meV at 100°. With the Jahn–Teller splitting still left out of the denominators, the signs at 100° and the existence of the window survive, but the edges move by about 7° and J_ab at 100° falls to less than half, because it is a difference of larger terms near its zero. Diagonalising d⁴ gives a gap above ⁵E of 1.5 eV with the Kanamori interaction and 0.6 eV with the Slater one. The first is the ⁵T₂ level t2g²eg² at Δ. The second is a spin triplet, threefold degenerate in its orbital part and almost purely t2g⁴ (mean eg occupation 0.07). Since t2g⁴ falls by Δ relative to ⁵E, a large enough Δ destroys the high-spin ion on which everything above rests.

Jahn–Teller splitting. Let E_JT separate the occupied eg orbital of each site from the empty one. The d⁵ sextet fills both, so its excitation energy rises from ε₁ to ε₁ + E_JT, which weakens the ferromagnetic term. Keeping E_JT in the second-order sum for the Kanamori example changes J_ab at 100° from −0.69 meV to −0.15 meV at E_JT = 0.5 eV and to +0.06 meV at 0.75 eV, while J_c rises from 0.77 to 1.07 and 1.19 meV. The A-type window shrinks and has almost closed at E_JT = 1.5 eV. The formulas of part 3 therefore need E_JT well below ε₁, and for these parameters the sign of J_ab at 100° is not safe once the splitting reaches several tenths of an eV. With the Slater interaction it already turns positive between E_JT = 0.2 and 0.3 eV. A small E_JT is not safe either, because the orbitals then relax. The six bonds of a site exert an orbital field h = ∂E/∂θ_i, which H_eff with classical spins puts at about 43, 4 and 28 meV for A, G and F order at 100°. The gain h²/E_JT per site favours A order and is equivalent to shifts of roughly −0.2 meV in J_ab and +0.25 meV in J_c at E_JT = 0.5 eV, and −0.6 and +0.6 meV at 0.2 eV. No value of E_JT makes both corrections small against J at 100°. Estimates of the eg splitting in LaMnO₃ are of order 0.5 to 1 eV (rough sizes only), and at 1 eV the frozen-orbital Kanamori window is 50° to 93°, so the window of part 5 belongs to the model and not to the material.

Measured constants are roughly −1.7 meV in plane and +1.2 meV along c (rough sizes only). The strongest in-plane value in the Kanamori example is −1.2 meV, at 76°, so these parameters underestimate the in-plane ferromagnetism. That the omitted oxygen charge-transfer processes supply the difference is a conjecture here.

Numbers in the example were calculated in double precision.
